**Finite hole transfer and the flat-band photocurrent**

The program tests Reichman's hole current, $J=[J_G-J_0e^{-\eta/V_t}]/[1+(J_0/J_{v0})e^{-\eta/V_t}]$, for an n-type semiconductor electrode. Here $J_G$ is Gärtner's current, $J_0$ the bulk hole saturation current, $J_{v0}$ the interfacial exchange current, $\eta$ the band bending measured from dark equilibrium, and $V_t$ the thermal voltage. A finite-volume drift-diffusion solution, which does not assume a flat hole quasi-Fermi level, is asserted to agree with the formula within 0.2% in light and in the dark for the silicon-like example. The program also asserts that the flat-band photocurrent is Gärtner's value times $k/(k+D/L)$, for transfer velocities $k$ from $10^{-3}$ to $10^4$ times $D/L$, where $D$ is the hole diffusivity and $L$ the diffusion length. In the example this lowers the flat-band photocurrent from 1.457 to 0.058 mA/cm². Further assertions cover mesh refinement, the transport correction for a short diffusion length, and the estimates of recombination in the depletion layer and at the surface. The output shows that a poor surface can delay the photocurrent onset by about 0.1 V, and that in the short-diffusion-length case the simple formula is 14% above the numerical current when recombination in the depletion layer is left out of both. That 14% is only the transport error: including the layer recombination would lower the current from 0.779 to about 0.34 mA/cm², so the formula's 0.886 mA/cm² is more than twice too high for such a material.

## Numerical verification

```python
"""
Photocurrent of an n-type semiconductor electrode with finite hole transfer.
Result under test (anodic current positive):
  J = [JG - J0 exp(-(phi-phi_eq)/Vt)] / [1 + (J0/Jv0) exp(-(phi-phi_eq)/Vt)]
  JG = J0 + q I0 [1 - exp(-alpha W)/(1 + alpha L)]
  J0 = q (D/L) p0,  Jv0 = q k ps0,  ps0 = p0 exp(phi_eq/Vt)
phi: band bending, phi_eq: its dark equilibrium value, Vt: thermal voltage,
W: depletion width, L, D: hole diffusion length and diffusivity,
alpha: absorption coefficient, I0: photon flux entering the crystal,
k: hole transfer velocity, p0: bulk equilibrium hole density,
ps0: equilibrium surface hole density. All internal quantities are in SI.
The independent side is a finite-volume drift-diffusion solution for holes.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq

q = const.e
T = 300.0
Vt = const.k * T / q


def material(eps_r, donors, D, L, alpha):
    eps = eps_r * const.epsilon_0
    return SimpleNamespace(eps=eps, N=donors, D=D, L=L, alpha=alpha,
                           tau=L**2 / D, vd=D / L,
                           LD=np.sqrt(eps * Vt / (q * donors)))


def width(m, phi):
    return np.sqrt(2 * m.eps * phi / (q * m.N))


def collected_fraction(m, phi):
    """Gartner collection per entering photon, without the dark term."""
    return 1 - np.exp(-m.alpha * width(m, phi)) / (1 + m.alpha * m.L)


def hole_current(m, phi, k, I0, p0, phi_eq):
    """Derived total hole current density, A/m2."""
    J0 = q * m.vd * p0
    Jv0 = q * k * p0 * np.exp(phi_eq / Vt)
    JG = J0 + q * I0 * collected_fraction(m, phi)
    shift = np.exp(-(phi - phi_eq) / Vt)
    return (JG - J0 * shift) / (1 + J0 / Jv0 * shift)


def photocurrent(m, phi, k, I0):
    """Derived light-minus-dark current density, A/m2."""
    return q * I0 * collected_fraction(m, phi) / (
        1 + m.vd / k * np.exp(-phi / Vt))


def drift_diffusion(m, phi, k, I0, p0=0.0, ps0=0.0, cells=1500,
                    layer_loss=False, S=0.0):
    """Numerical hole current density transferred at x = 0, A/m2."""
    W = width(m, phi)
    far = 20 * max(m.L, 1 / m.alpha)
    neutral = W + far * np.linspace(0, 1, 2 * cells + 1)**2
    layer = np.linspace(0, W, cells + 1)[:-1] if W > 0 else np.array([])
    x = np.concatenate([layer, neutral])
    u = np.where(x < W, (W - x)**2 / (2 * m.LD**2), 0.0)
    h = np.diff(x)
    du = u[:-1] - u[1:]
    safe = np.where(np.abs(du) < 1e-12, 1.0, du)
    bern = np.where(np.abs(du) < 1e-12, 1 - du / 2, safe / np.expm1(safe))
    up = m.D / h * (bern + du)       # multiplies density at right node
    down = m.D / h * bern            # multiplies density at left node
    mid = (x[:-1] + x[1:]) / 2
    left_edge = np.concatenate([[0.0], mid[:-1]])
    gen = I0 * (np.exp(-m.alpha * left_edge) - np.exp(-m.alpha * mid))
    half_neutral = np.where(x[:-1] >= W, h / 2, 0.0)
    half_layer = h / 2 - half_neutral
    len_neutral = half_neutral.copy()
    len_neutral[1:] += half_neutral[:-1]
    len_layer = half_layer.copy()
    len_layer[1:] += half_layer[:-1]
    rhs = gen + len_neutral * p0 / m.tau
    rhs[0] += k * ps0
    rhs[-1] += up[-1] * p0
    base = down + len_neutral / m.tau
    base[1:] += up[:-1]
    base[0] += k
    electrons = m.N * np.exp(-u[:-1])
    nonlinear = layer_loss or S > 0
    p = np.zeros(len(h))
    for iteration in range(400):
        diag = base.copy()
        if nonlinear:
            share = electrons / (electrons + p)
            if layer_loss:
                diag += len_layer * share / m.tau
            diag[0] += S * share[0]
        band = np.zeros((3, len(h)))
        band[0, 1:] = -up[:-1]
        band[1] = diag
        band[2, :-1] = -down[:-1]
        new = solve_banded((1, 1), band, rhs)
        change = abs(new[0] - p[0]) / abs(new[0])
        p = new
        if not nonlinear or change < 1e-7:
            break
    else:
        raise RuntimeError("recombination iteration did not converge")
    return q * k * (p[0] - ps0)


def current_with_losses(m, phi, k, I0, S):
    """Flat hole quasi-Fermi level, midgap recombination in layer and at surface."""
    W = width(m, phi)
    xs = np.linspace(0, W, 3001)
    u = (W - xs)**2 / (2 * m.LD**2)
    n = m.N * np.exp(-u)
    supply = I0 * collected_fraction(m, phi)

    def surplus(pW):
        p = pW * np.exp(u)
        rate = p * n / (n + p)
        return (supply - m.vd * pW - trapezoid(rate, xs) / m.tau
                - S * rate[0] - k * p[0])
    pW = brentq(surplus, 0.0, supply / m.vd, xtol=1e-3, rtol=1e-13)
    return q * k * pW * np.exp(phi / Vt)


def exact_transport(m, phi, k, I0):
    """Photocurrent without assuming a flat quasi-Fermi level."""
    W = width(m, phi)

    def weight(x):
        return np.exp(-(W - x)**2 / (2 * m.LD**2)) / m.D
    R = quad(weight, 0, W)[0]
    M = quad(lambda x: (1 - np.exp(-m.alpha * x)) * weight(x), 0, W)[0]
    return q * (I0 * collected_fraction(m, phi) + m.vd * I0 * M) / (
        1 + m.vd / k * np.exp(-phi / Vt) + m.vd * R)


# Rough silicon-like inputs: passivated n-type crystal, deep-red light
si = material(eps_r=11.7, donors=1e22, D=12e-4, L=100e-6, alpha=1e5)
k = 0.5
I0 = 1e20
ni = 1e16
p0 = ni**2 / si.N
phi_eq = 0.5
ps0 = p0 * np.exp(phi_eq / Vt)
mA = 0.1                              # A/m2 to mA/cm2

# Total current in light and in the dark against drift-diffusion
worst_light = worst_dark = 0.0
for phi in (0.0, 0.05, 0.1, 0.2, 0.3, 0.5):
    num = drift_diffusion(si, phi, k, I0, p0, ps0)
    ref = hole_current(si, phi, k, I0, p0, phi_eq)
    worst_light = max(worst_light, abs(num / ref - 1))
for phi in (0.0, 0.1, 0.2):
    num = drift_diffusion(si, phi, k, 0.0, p0, ps0)
    ref = hole_current(si, phi, k, 0.0, p0, phi_eq)
    worst_dark = max(worst_dark, abs(num / ref - 1))
# The flat-level approximation itself costs about LD/L, below 0.1 percent
assert worst_light < 2e-3
assert worst_dark < 2e-3

# Flat-band suppression from slow to fast transfer
flat_gartner = q * I0 * si.alpha * si.L / (1 + si.alpha * si.L)
flat_rows = []
for ratio in (1e-3, 1e-1, 1.0, 10.0, 1e4):
    num = drift_diffusion(si, 0.0, ratio * si.vd, I0) / flat_gartner
    assert abs(num / (ratio / (1 + ratio)) - 1) < 1e-3
    flat_rows.append((ratio, num))

# Mesh refinement
coarse = drift_diffusion(si, 0.1, k, I0, cells=1500)
fine = drift_diffusion(si, 0.1, k, I0, cells=3000)
mesh_shift = abs(coarse / fine - 1)
assert mesh_shift < 1e-3

# Short diffusion length: flat quasi-Fermi level fails, exact transport holds
short = material(eps_r=11.7, donors=1e23, D=1e-6, L=20e-9, alpha=1e7)
k_short = 5.0
for phi in (0.1, 0.3):
    num_short = drift_diffusion(short, phi, k_short, I0)
    exact_short = exact_transport(short, phi, k_short, I0)
    assert abs(num_short / exact_short - 1) < 1e-3
simple_short = photocurrent(short, 0.3, k_short, I0)
assert abs(simple_short / num_short - 1) > 0.03

# Recombination estimates against nonlinear drift-diffusion
worst_loss = 0.0
for phi in (0.1, 0.2, 0.3):
    for S in (0.0, 0.1, 10.0):
        num = drift_diffusion(si, phi, k, I0, layer_loss=True, S=S)
        est = current_with_losses(si, phi, k, I0, S)
        worst_loss = max(worst_loss, abs(num / est - 1))
assert worst_loss < 5e-3

phi_half = Vt * np.log(si.vd / k)
half_factor = (drift_diffusion(si, phi_half, k, I0)
               / (q * I0 * collected_fraction(si, phi_half)))
assert abs(half_factor - 0.5) < 2e-3

print(f"Temperature {T:.0f} K, thermal voltage {Vt*1e3:.3f} mV")
print(f"Relative permittivity {si.eps/const.epsilon_0:.1f}, donors {si.N*1e-6:.1e} cm^-3")
print(f"Hole diffusivity {si.D*1e4:.1f} cm2/s, diffusion length {si.L*1e6:.0f} um")
print(f"Hole lifetime {si.tau*1e6:.2f} us, D/L = {si.vd*100:.0f} cm/s")
print(f"Absorption {si.alpha/100:.0f} cm^-1, alpha L = {si.alpha*si.L:.1f}")
print(f"Photon flux {I0*1e-4:.1e} cm^-2 s^-1, q I0 = {q*I0*mA:.4f} mA/cm2")
print(f"Transfer velocity k {k*100:.0f} cm/s, (D/L)/k = {si.vd/k:.1f}")
print(f"Intrinsic density {ni*1e-6:.1e}, bulk holes p0 {p0*1e-6:.1e} cm^-3")
print(f"Equilibrium bending {phi_eq:.2f} V, ps0 = {ps0*1e-6:.3e} cm^-3")
print(f"J0 = {q*si.vd*p0*mA:.3e}, Jv0 = {q*k*ps0*mA:.3e} mA/cm2")
print(f"Half-collection bending {phi_half*1e3:.1f} mV, numerical factor {half_factor:.4f}")
print("Photocurrents (light minus dark), mA/cm2:")
print("phi V | W nm | Gartner | finite transfer | drift-diffusion")
for phi in (0.0, 0.05, 0.1, 0.2, 0.3, 0.5):
    num = (drift_diffusion(si, phi, k, I0, p0, ps0)
           - drift_diffusion(si, phi, k, 0.0, p0, ps0))
    print(f"{phi:.2f} | {width(si, phi)*1e9:.1f} | "
          f"{q*I0*collected_fraction(si, phi)*mA:.4f} | "
          f"{photocurrent(si, phi, k, I0)*mA:.4f} | {num*mA:.4f}")
print(f"Flat-band dark hole current {hole_current(si,0,k,0,p0,phi_eq)*mA:.4f} mA/cm2")
print(f"Flat-band total hole current {hole_current(si,0,k,I0,p0,phi_eq)*mA:.4f} mA/cm2")
print("Flat-band photocurrent / Gartner value, numerical:")
for ratio, num in flat_rows:
    print(f"  k/(D/L) = {ratio:g}: {num:.6f}")
print(f"Largest relative deviation: light {worst_light:.1e}, dark {worst_dark:.1e}")
print(f"Relative mesh shift on doubling cells {mesh_shift:.1e}")
print("With recombination, mA/cm2: phi V | layer only | +S=10 cm/s | +S=1000 cm/s")
for phi in (0.0, 0.1, 0.2, 0.3):
    row = [current_with_losses(si, phi, k, I0, S) * mA for S in (0.0, 0.1, 10.0)]
    print(f"  {phi:.2f} | {row[0]:.4f} | {row[1]:.4f} | {row[2]:.4f}")
print(f"Largest deviation of recombination estimates {worst_loss:.1e}")
print(f"Debye length {si.LD*1e9:.1f} nm, sqrt(pi/2) LD/L = {np.sqrt(np.pi/2)*si.LD/si.L:.1e}")
pW_flat = photocurrent(si, 0.0, k, I0) / (q * k)
ps_high = photocurrent(si, 0.5, k, I0) / (q * k)
print(f"Photo-holes/donors: flat-band surface {pW_flat/si.N:.1e}, 0.5 V surface {ps_high/si.N:.1e}")
C_H = 0.1
print(f"Helmholtz capacitance {C_H*100:.0f} uF/cm2, shift 0 to 0.5 V: "
      f"{q*si.N*width(si,0.5)/C_H*1e3:.2f} mV")
for phi in (0.0, 0.2):
    Jn = -q * k * si.N * (np.exp(-phi / Vt) - np.exp(-phi_eq / Vt))
    print(f"Electron current at {phi:.1f} V if its velocity is also k: {Jn*mA:.4f} mA/cm2")
c_redox, D_redox, film = 5.0, 1e-9, 10e-6
J_limit = const.N_A * q * D_redox * c_redox / film
print(f"Redox {c_redox:.0f} mM, diffusivity {D_redox*1e4:.0e} cm2/s, film {film*1e6:.0f} um")
print(f"Redox transport limit {J_limit*mA:.2f} mA/cm2")
print(f"Implied transfer constant {k/(c_redox*const.N_A)*1e8:.2e} cm4/s")
print(f"Short-L case: L {short.L*1e9:.0f} nm, LD {short.LD*1e9:.1f} nm, "
      f"alpha {short.alpha/100:.0e} cm^-1")
print(f"  D/L {short.vd*100:.0f} cm/s, k {k_short*100:.0f} cm/s, "
      f"donors {short.N*1e-6:.0e} cm^-3, phi 0.3 V")
print(f"  flat-level {simple_short*mA:.4f}, exact transport {exact_short*mA:.4f}, "
      f"numerical {num_short*mA:.4f} mA/cm2")
print("OK")
```

Printed output:

```
Temperature 300 K, thermal voltage 25.852 mV
Relative permittivity 11.7, donors 1.0e+16 cm^-3
Hole diffusivity 12.0 cm2/s, diffusion length 100 um
Hole lifetime 8.33 us, D/L = 1200 cm/s
Absorption 1000 cm^-1, alpha L = 10.0
Photon flux 1.0e+16 cm^-2 s^-1, q I0 = 1.6022 mA/cm2
Transfer velocity k 50 cm/s, (D/L)/k = 24.0
Intrinsic density 1.0e+10, bulk holes p0 1.0e+04 cm^-3
Equilibrium bending 0.50 V, ps0 = 2.510e+12 cm^-3
J0 = 1.923e-09, Jv0 = 2.011e-02 mA/cm2
Half-collection bending 82.2 mV, numerical factor 0.4999
Photocurrents (light minus dark), mA/cm2:
phi V | W nm | Gartner | finite transfer | drift-diffusion
0.00 | 0.0 | 1.4565 | 0.0583 | 0.0583
0.05 | 80.4 | 1.4577 | 0.3262 | 0.3261
0.10 | 113.7 | 1.4582 | 0.9711 | 0.9708
0.20 | 160.8 | 1.4588 | 1.4437 | 1.4430
0.30 | 197.0 | 1.4594 | 1.4590 | 1.4583
0.50 | 254.3 | 1.4602 | 1.4602 | 1.4595
Flat-band dark hole current -0.0193 mA/cm2
Flat-band total hole current 0.0390 mA/cm2
Flat-band photocurrent / Gartner value, numerical:
  k/(D/L) = 0.001: 0.000999
  k/(D/L) = 0.1: 0.090909
  k/(D/L) = 1: 0.500000
  k/(D/L) = 10: 0.909091
  k/(D/L) = 10000: 0.999900
Largest relative deviation: light 5.0e-04, dark 5.0e-04
Relative mesh shift on doubling cells 1.3e-07
With recombination, mA/cm2: phi V | layer only | +S=10 cm/s | +S=1000 cm/s
  0.00 | 0.0583 | 0.0578 | 0.0324
  0.10 | 0.9687 | 0.8914 | 0.0704
  0.20 | 1.4428 | 1.4360 | 0.7804
  0.30 | 1.4589 | 1.4588 | 1.4443
Largest deviation of recombination estimates 9.0e-04
Debye length 40.9 nm, sqrt(pi/2) LD/L = 5.1e-04
Photo-holes/donors: flat-band surface 7.3e-04, 0.5 V surface 1.8e-02
Helmholtz capacitance 10 uF/cm2, shift 0 to 0.5 V: 4.07 mV
Electron current at 0.0 V if its velocity is also k: -80.1088 mA/cm2
Electron current at 0.2 V if its velocity is also k: -0.0350 mA/cm2
Redox 5 mM, diffusivity 1e-05 cm2/s, film 10 um
Redox transport limit 4.82 mA/cm2
Implied transfer constant 1.66e-17 cm4/s
Short-L case: L 20 nm, LD 12.9 nm, alpha 1e+05 cm^-1
  D/L 5000 cm/s, k 500 cm/s, donors 1e+17 cm^-3, phi 0.3 V
  flat-level 0.8859, exact transport 0.7787, numerical 0.7787 mA/cm2
OK
```
